\section*{Band Anticrossing and the Reduced Gap of Dilute Nitride Alloys, part 2}

Nitrogen on a small fraction $x=N/N_c\ll1$ of the $N_c$ anion sites of a semiconductor, at random positions $\mathbf r_j$, lowers its gap. A two-level model describes this; here it is derived from the random alloy and its limits are examined.

Energies are in eV from the fixed host valence edge, so the lowest conduction energy is the gap. One spin direction is treated. The host band $E_{\mathbf k}$ has its edge $E_c$ at $\mathbf k=0$ and edge mass $m$; $m_0$ is the free-electron mass. Each nitrogen orbital $|d_j\rangle$ has bare energy $E_d$ and real coupling $V>0$ to the host orbital on its site, so its coupling to the Bloch state $|\mathbf k\rangle$ is $\langle\mathbf k|H_V|d_j\rangle=(V/\sqrt{N_c})e^{-i\mathbf k\cdot\mathbf r_j}$. An isolated nitrogen in the host has its resonance at the dressed energy $E_N$, with $\Delta=E_N-E_c>0$.

One Bloch state couples with strength $V\sqrt x$ to the bright combination $|B_{\mathbf k}\rangle=N^{-1/2}\sum_je^{i\mathbf k\cdot\mathbf r_j}|d_j\rangle$; the other $N-1$ combinations are dark. The energies $E$ satisfy
\begin{equation}
(E-E_{\mathbf k})(E-E_N)=V^2x .
\label{product}
\end{equation}
With $S_{\mathbf k}=\sqrt{(E_{\mathbf k}-E_N)^2+4V^2x}$, the two-level formula is
\begin{equation}
E_\pm(\mathbf k)=\tfrac12\bigl(E_{\mathbf k}+E_N\pm S_{\mathbf k}\bigr).
\label{bac}
\end{equation}
The lower band has host weight $w_{\mathbf k}$, and
\begin{equation}
\frac{\partial E_-}{\partial E_{\mathbf k}}
=\frac12\left(1-\frac{E_{\mathbf k}-E_N}{S_{\mathbf k}}\right)=w_{\mathbf k}.
\label{follow}
\end{equation}
\begin{equation}
\frac{\partial E_-}{\partial E_N}=1-w_{\mathbf k}.
\label{followN}
\end{equation}
At $\mathbf k=0$, $w=w_0$ is also the nitrogen weight of the upper state, the gap falls by $\delta=E_c-E_-(0)$, and the lower edge mass is $m/w$. A chosen gap $E_g<E_c$ requires
\begin{equation}
x=\frac{(E_c-E_g)(E_N-E_g)}{V^2}.
\label{design}
\end{equation}
The crossover composition is $\Delta^2/4V^2$; well below it the gap falls linearly, with slope $V^2/\Delta$.

The example is GaNAs with rough typical values: $E_c=1.42$~eV, $E_N=1.65$~eV, $V=2.70$~eV, $m=0.067\,m_0$ and $x=0.02$. Then $\Delta=0.230$~eV, $V\sqrt x=0.3818$~eV, $E_-(0)=1.136$~eV, $E_+(0)=1.934$~eV, $\delta=0.284$~eV and $w=0.644$. The first per cent of nitrogen lowers the model gap by 0.18~eV.

\subsection{Eliminating the other wave vectors}

Choose one wave vector $\mathbf k_0$. Let $a$ be its amplitude in an eigenstate, $a_{\mathbf k}$ the other host amplitudes and $b_j$ the nitrogen amplitudes. The Schr\"odinger equation reads
\begin{align}
(E-E_{\mathbf k})a_{\mathbf k}&=\frac{V}{\sqrt{N_c}}\sum_l e^{-i\mathbf k\cdot\mathbf r_l}b_l
\qquad(\mathbf k\ne\mathbf k_0),\\
(E-E_d)b_j&=\frac{V}{\sqrt{N_c}}\Bigl(e^{i\mathbf k_0\cdot\mathbf r_j}a
+\sum_{\mathbf k\ne\mathbf k_0}e^{i\mathbf k\cdot\mathbf r_j}a_{\mathbf k}\Bigr),
\end{align}
with an equation of the first form for $a$ itself. Solving the first line for $a_{\mathbf k}$ and inserting it in the second gives
\begin{equation}
\sum_lM_{jl}b_l=\frac{V}{\sqrt{N_c}}e^{i\mathbf k_0\cdot\mathbf r_j}a,
\qquad
M_{jl}=(E-E_d)\delta_{jl}-V^2g(\mathbf r_j-\mathbf r_l),
\end{equation}
where
\begin{equation}
g(\mathbf R)=\frac1{N_c}\sum_{\mathbf k\ne\mathbf k_0}\frac{e^{i\mathbf k\cdot\mathbf R}}{E-E_{\mathbf k}}.
\end{equation}
Solving for $b_l$ and inserting it in the equation for $a$ gives, with no approximation so far,
\begin{equation}
E-E_{\mathbf k_0}=xV^2\langle B_{\mathbf k_0}|M^{-1}|B_{\mathbf k_0}\rangle .
\end{equation}

The approximation is to replace the matrix element of $M^{-1}$ by the inverse of the averaged matrix element of $M$. This drops the coupling of the bright combination to the dark ones, and the fluctuations between samples. The average contains
\begin{equation}
\frac1N\sum_{jl}e^{-i\mathbf k_0\cdot(\mathbf r_j-\mathbf r_l)}g(\mathbf r_j-\mathbf r_l).
\end{equation}
The $N$ diagonal terms contribute $g(0)$. For $j\ne l$ the separation is equally likely to be any of the $N_c-1$ nonzero lattice vectors. The sum of $e^{-i\mathbf k_0\cdot\mathbf R}g(\mathbf R)$ over all lattice vectors picks out the $\mathbf k_0$ term of $g$, which is absent, so it is zero. The sum without $\mathbf R=0$ is then $-g(0)$. There are $N(N-1)$ off-diagonal terms, and the average is
\begin{equation}
g(0)\left(1-\frac{N-1}{N_c-1}\right)\simeq(1-x)g(0).
\end{equation}
The dressed-level equation is therefore
\begin{equation}
E-E_{\mathbf k_0}=\frac{xV^2}{E-E_d-(1-x)V^2g(0)}.
\label{dressed}
\end{equation}

In a large crystal the omission of one wave vector does not matter, and $g(0)$ becomes the local host Green function $G(E)=N_c^{-1}\sum_{\mathbf k}(E+i0-E_{\mathbf k})^{-1}$. For $x\ll1$ the factor $1-x$ is dropped. Define the dressed level by
\begin{equation}
E_N=E_d+V^2\,\mathrm{Re}\,G(E_N).
\end{equation}
Leave aside the imaginary part of $G$, which is treated below. If the real part varies little over the energies of interest, the denominator is $E-E_N$ and equation (\ref{product}) is recovered. If $G$ has a linear part with slope $G'$, the denominator becomes $(1-V^2G')(E-E_N)$, so the squared coupling in the two-level formula is $V^2/(1-V^2G')$. Values of $E_N$ and $V$ used in that formula are thus effective parameters, not bare ones.

\subsection{The Green function near a parabolic edge}

Let $\Omega$ be the volume per anion site. The number of host states per site and spin within energy $\varepsilon$ of the edge is the volume of a sphere in $\mathbf k$ space times $\Omega/(2\pi)^3$:
\begin{equation}
\frac{\Omega}{(2\pi)^3}\frac{4\pi}{3}\left(\frac{2m\varepsilon}{\hbar^2}\right)^{3/2}
=\frac{\Omega}{6\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\varepsilon^{3/2}.
\end{equation}
Its derivative is the density of states $A\sqrt\varepsilon$, with $A=(\Omega/4\pi^2)(2m/\hbar^2)^{3/2}$.

At an energy $\kappa$ below the edge, the change of $G$ from its edge value is
\begin{align}
G(E_c-\kappa)-G(E_c)
&=\int_0^\infty A\sqrt\varepsilon\left(\frac1\varepsilon-\frac1{\varepsilon+\kappa}\right)d\varepsilon
=A\kappa\int_0^\infty\frac{d\varepsilon}{\sqrt\varepsilon(\varepsilon+\kappa)}\\
&=2A\sqrt\kappa\int_0^\infty\frac{dt}{1+t^2}=\pi A\sqrt\kappa ,
\label{below}
\end{align}
with $\varepsilon=\kappa t^2$. This is the leading term as $\kappa\to0$. States far from the edge add a term proportional to $\kappa$, which is small here only if the band is very wide. At an energy $\eta$ above the edge the same steps give a real part proportional to the principal value of $\int_0^\infty dt/(1-t^2)$, which is zero. To this order the real part is constant above the edge. The imaginary part is $-\pi A\sqrt\eta$, so the nitrogen level becomes $E_N-i\Gamma$ with half-width
\begin{equation}
\Gamma(E)=\pi V^2A\sqrt{E-E_c}.
\label{gamma}
\end{equation}
The amplitude on nitrogen then decays as $e^{-\Gamma t/\hbar}$ and the probability as $e^{-2\Gamma t/\hbar}$, so an electron on nitrogen escapes into the conduction band at the rate $2\Gamma/\hbar$.

\subsection{What the width and the moving level do}

In the example $\Gamma(E_N)=29$~meV. At the energy of the upper edge, equation (\ref{gamma}) gives $29.3\sqrt{0.514/0.230}=44$~meV. With the nitrogen weight 0.644 of the upper state, this would mean a half-width of about $0.644\times44=28$~meV. That figure uses the density of states of the unalloyed host. In the alloy the same coupling displaces the host states near this energy, so the state at the upper edge has few others to decay into, and 28~meV overestimates its width within this single-valley model. Even the overestimate is far smaller than the splitting of 0.80~eV, so the two edges of the model are well separated. Real GaAs is not parabolic so far above its edge and has further conduction valleys below the upper edge. These can broaden the upper state considerably, and the model does not predict its measured width.

This is not so at every composition. Where $E_{\mathbf k}=E_N$, put $z=E-E_N$ and hold $\Gamma$ at its value there. Equation (\ref{product}) becomes
\begin{equation}
z(z+i\Gamma)=V^2x,
\qquad
z=-\frac{i\Gamma}2\pm\sqrt{V^2x-\frac{\Gamma^2}4}.
\end{equation}
The real energies separate only if $V\sqrt x>\Gamma/2$. For the example's parameters this means $x>(0.0293/5.40)^2\simeq3\times10^{-5}$, and clearly resolved bands need $V\sqrt x\gg\Gamma$. Below the threshold nitrogen acts as a set of independent scatterers, and there is no anticrossing, although the edge at $\mathbf k=0$ still moves down.

The lower edge lies below $E_c$, where $\mathrm{Im}\,G=0$, so it has no width in this approximation. Fluctuations of nitrogen density, which were averaged away, can still spread it. Equation (\ref{below}) does shift it. For a very wide parabolic band, the nitrogen level at $E_-$ is raised by
\begin{equation}
\pi V^2A\sqrt\delta=29.3\sqrt{\frac{0.284}{0.230}}\ \text{meV}=33\ \text{meV}.
\end{equation}
By equation (\ref{followN}) the gap rises by about $(1-0.644)\times33=12$~meV. Solving for the energy and the level together gives 11~meV. A narrower band, with the same edge mass and one state per site, has far more states within a few electronvolts of the edge. It can raise the level several times as much for a width of 10~eV and tens of times as much for a width of 3 to 5~eV, which would move the gap by 0.1~eV or more if $V$ were the bare coupling. The part of this rise that is linear in energy is absorbed in the effective coupling $V^2/(1-V^2G')$, so for such a band the fitted $E_N$ and $V$ differ strongly from the bare values.

\subsection{Comparison with random lattices}

The reduction was tested on a model that keeps all wave vectors. It is a periodic simple cubic lattice of $10^3$ host sites with spacing $a=0.356$~nm, which reproduces the anion density of the example. The nearest-neighbour hopping $h=\hbar^2/2ma^2=4.49$~eV reproduces the host mass. The bare level is at 2.060~eV, and dressing by the infinite lattice lowers it by 0.410~eV to $E_N=1.65$~eV. Six random samples were diagonalized at each composition. The table gives the mean lowest energy, the root of equation (\ref{dressed}) with the finite-lattice sum $g(0)$, and the two-level formula, all in eV.
\begin{center}
\begin{tabular}{cccc}
$x$ & lattice & equation (\ref{dressed}) & two-level\\
0.01 & 1.253 & 1.255 & 1.242\\
0.02 & 1.156 & 1.155 & 1.136\\
0.04 & 1.003 & 1.008 & 0.983
\end{tabular}
\end{center}
The two-level formula lies 12 to 20~meV below the lattice result, which is 5 to 7 per cent of the gap reduction it predicts. Equation (\ref{dressed}) agrees within about 5~meV. In this cell most of the difference comes from the average dressing. The lattice values are not converged in cell size, and a mean of six samples is uncertain by about 2~meV. At $x=0.02$, cells of $16^3$ to $30^3$ sites give a mean lowest energy near 1.145~eV, about 10~meV below the table, while the root of equation (\ref{dressed}) falls to 1.150~eV. In such cells the dressing raises the gap by about 14~meV above the two-level value and the random arrangement lowers it again by about 5~meV. At $x=0.02$ the mean host weight of the lowest state at $\mathbf k=0$ is 0.666 in the $10^3$ cell, against 0.644 from the formula; in the larger cells it falls to between 0.62 and 0.64. The upper band, taken as the mean energy of the next $N$ states weighted by their $\mathbf k=0$ component, lies at 1.944~eV, against 1.934~eV.

This comparison has limits. The cosine band is $12h\simeq54$~eV wide, far wider than a real conduction band. Its first excited host level in the finite lattice is $2h(1-\cos36^\circ)=1.7$~eV above the edge, so there is no continuum at $E_N$. The lattices therefore test the energies and weights, but not the width in equation (\ref{gamma}).

\subsection{Effects left out of the model}

\paragraph{Nitrogen pairs.} On the anion sublattice each site has 12 nearest neighbours. With random occupation the fraction of nitrogens having at least one nitrogen neighbour is $p=1-(1-x)^{12}=21.5$ per cent at $x=0.02$. Treat all of these as isolated pairs whose symmetric combination lies $W=0.20$~eV below $E_N$, a rough value. The symmetric combination couples to the $\mathbf k=0$ state with $\sqrt2$ times the single-atom amplitude, and there are $pN/2$ pairs, so their total squared coupling is $pxV^2$. The antisymmetric combination is dark at $\mathbf k=0$. Hence
\begin{equation}
E-E_c=xV^2\left(\frac{1-p}{E-E_N}+\frac p{E-E_N+W}\right),
\end{equation}
and the lowest root is 23~meV below the two-level gap. Clusters of three or more nitrogens, which this estimate counts as pairs, lower the gap further: if every neighbouring pair within a cluster is coupled by $-W$, the total shift is about 32~meV. Growth that favours or avoids neighbouring nitrogens changes $p$ and hence this shift.

\paragraph{Host edge and temperature.} A linear lowering of the host edge by a rough 1.5~eV per unit $x$ amounts to 30~meV here. By equation (\ref{follow}) the gap follows with weight $w$; the full formula gives 20~meV. Heating from 300 to 360~K, with a rough host rate of $-0.45$~meV/K and $E_N$ fixed, lowers the host gap by 27~meV and the alloy gap by 18~meV.

\paragraph{Epitaxial strain.} A film grown coherently on the unalloyed host is stretched in the plane, because nitrogen shrinks its lattice. With linear interpolation between cubic lattice constants of 0.565 and 0.450~nm, the strain is $\epsilon=0.02\times0.115/0.565=0.41$ per cent. The free surface carries no normal stress, $C_{11}\epsilon_z+2C_{12}\epsilon=0$, so a rough ratio $C_{12}/C_{11}=0.45$ gives $\epsilon_z=-0.90\,\epsilon=-0.37$ per cent. With rough deformation potentials of $-8.5$~eV for the gap and $-2.0$~eV for the valence splitting, the volume change lowers the gap by 38~meV. The splitting raises the upper valence edge by 15~meV, neglecting its mixing with the split-off band. The total from the unrounded values, without any reduction by the host weight, is $-54$~meV. If the conduction part of the shift is reduced by the host weight, at fixed $E_N$, the total is about $-44$~meV. Either value is the largest of the gap shifts estimated in this subsection.

\paragraph{Band filling.} At an electron density of $10^{18}$~cm$^{-3}$ and zero temperature, the lower band of the two-level model is filled to 34~meV above its edge; a smaller edge mass would raise this value. Filling by itself raises the absorption threshold. Exchange among the electrons, left out of the model, lowers the conduction edge by roughly 20~meV at this density and zero temperature, so the gap narrows. At the Fermi wave vector, where the absorption threshold lies, the exchange lowering is half as large, about 11~meV, and the net rise of the threshold is smaller by that amount. The filling energy is comparable with the thermal energy of 26~meV at 300~K, so such a layer is only weakly degenerate at that temperature.

\subsection{The model beside real GaNAs}

A composition of one to a few per cent is a realistic range for epitaxial GaNAs, and its gap falls by roughly 0.15~eV for the first per cent of nitrogen. The model's 0.18~eV is of that size. The assumption that a coherently grown film breaks most strongly, among those estimated above, is the absence of strain: it moves the gap by 0.04 to 0.05~eV, or 15 to 19 per cent of the calculated reduction at $x=0.02$, depending on whether the conduction part is reduced by the host weight. Pairs and the linear host shift each add about 0.02~eV in the same direction. These estimates should not simply be added to the formula when $E_N$ and $V$ have been fitted to measured gaps, because the fit has then already absorbed part of them. Used for choosing a composition, equation (\ref{design}) is a starting value for a dilute, nearly random alloy, not a prediction of the measured gap. Pairs, the linear host shift and strain all lower the gap, and together they can approach a tenth of an electronvolt at $x=0.02$ if the fitted parameters have not already absorbed them. The numerical output after these notes gives the values in greater detail.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough typical GaNAs values)
host edge E_c = 1.42 eV; nitrogen level E_N = 1.65 eV
V = 2.70 eV; x = 0.020; host mass = 0.067 m0
lattice constants: host 0.565 nm, nitride 0.450 nm
MAIN RESULTS
level separation E_N - E_c = 0.230 eV
coupling V sqrt(x) = 0.3818 eV
lower edge = alloy gap = 1.1362 eV
upper edge = 1.9338 eV; splitting = 0.7976 eV
gap reduction = 0.2838 eV
gap wavelength = 1091 nm
host weight at lower edge = 0.6442
edge mass = 0.1040 m0; curvature 0.1040 m0
initial gap slope = 31.70 eV per unit x
linear law at this x would give 0.634 eV reduction
crossover composition = 0.00181
explicit nitrogens 40, sites 2000, dark states 39
COMPOSITION TABLE: x, gap (eV), upper edge (eV), mass (m0)
0.005  1.3121  1.7579  0.0884
0.010  1.2415  1.8285  0.0963
0.020  1.1362  1.9338  0.1040
0.030  1.0534  2.0166  0.1082
RANDOM LATTICES: mean of 6 samples, 1000 host sites
site spacing = 0.3559 nm; hopping = 4.489 eV
bare level = 2.060 eV; dressing = -0.410 eV
x=0.01 lower: lattice 1.2532, dressed 1.2550, formula 1.2415 eV
  upper centroid 1.8346, formula 1.8285 eV; weight 0.714, formula 0.696
x=0.02 lower: lattice 1.1557, dressed 1.1547, formula 1.1362 eV
  upper centroid 1.9439, formula 1.9338 eV; weight 0.666, formula 0.644
x=0.04 lower: lattice 1.0031, dressed 1.0083, formula 0.9829 eV
  upper centroid 2.0750, formula 2.0871 eV; weight 0.614, formula 0.604
NEGLECTED EFFECTS at the example composition
resonance half-width at E_N = 29.3 meV
half-width of upper edge = 28.2 meV
energy-dependent dressing: gap +11.0 meV
nitrogens with a nitrogen neighbour = 21.5 %
pairs, level lower by 0.20 eV: gap -22.7 meV
host edge slope 1.5 eV per unit x: gap -19.6 meV
strain inputs: C12/C11 0.45, a -8.5 eV, b -2.0 eV
in-plane strain 0.407 %: gap -53.5 meV
host gap rate -0.45 meV/K, 300 to 360 K: gap -17.6 meV
filling at 1e+18 cm^-3 = 34.2 meV; kT at 300 K = 25.9 meV
\end{verbatim}
